# Saturated injection velocity in a ballistic two-valley silicon sheet: a numerical check

```python
# Result under test: at zero temperature a ballistic sheet with gv valleys, spin 2,
# isotropic mass m and fixed barrier-top density n has the saturated mean velocity
#   v_inj = 4/(3 pi) * (hbar/m) * sqrt(4 pi n / gv).
# The source fills states with kx > 0, the drain fills states with kx < 0.
# E_F is the source Fermi level above the subband edge at the barrier top.
# SI units inside, except the subband solver (eV and nm).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

hbar, m0, q, kB, eps0 = (const.hbar, const.m_e, const.e, const.k,
                         const.epsilon_0)
pi = np.pi
m_t, m_l = 0.19, 0.916          # silicon transverse, longitudinal mass / m0
mass = m_t * m0
density = 1e17                  # m^-2, equals 1e13 cm^-2
valleys = 2
T_use = 300.0


def injection_velocity(n, gv, m):
    return 4 / (3 * pi) * hbar / m * np.sqrt(4 * pi * n / gv)


def fermi_energy(n, gv, m):
    return 2 * pi * hbar**2 * n / (gv * m)


v_inj = injection_velocity(density, valleys, mass)
E_F = fermi_energy(density, valleys, mass)
k_F = np.sqrt(4 * pi * density / valleys)
v_F = hbar * k_F / mass
kT = kB * T_use

# ---- Explicit states of a square box, filled from two reservoirs ----
box = 2e-6
half = np.arange(400) + 0.5
whole = np.arange(-400, 401)
KX, KY = np.meshgrid(2 * pi * half / box, 2 * pi * whole / box, indexing="ij")
KX, KY = KX.ravel(), KY.ravel()


def fill_box(n, gv, m, bias_energy):
    """Mean vx, left-moving share and source level, from counted states."""
    energy = hbar**2 * (KX**2 + KY**2) / (2 * m)
    cost = np.concatenate([energy, energy + bias_energy])
    vx = np.concatenate([KX, -KX]) * hbar / m
    count = int(round(n * box**2 / (2 * gv)))
    chosen = np.argpartition(cost, count)[:count]
    return vx[chosen].mean(), np.mean(vx[chosen] < 0), cost[chosen].max()


for gv, m in ((2, mass), (1, mass), (2, 0.4 * m0)):
    level = fermi_energy(density, gv, m)
    speed = injection_velocity(density, gv, m)
    for u in (0.3, 0.7, 1.05, 2.0):
        v_box, left_box, top_box = fill_box(density, gv, m, u * level)
        w = min(u, 1.0)
        v_formula = speed * ((1 + w)**1.5 - (1 - w)**1.5) / 2**1.5
        # tolerances: finite number of box states
        assert abs(v_box / v_formula - 1) < 3e-3
        assert abs(left_box - (1 - w) / 2) < 2e-3
        assert abs(top_box / (level * (1 + w) / 2) - 1) < 3e-3
v_count = fill_box(density, valleys, mass, 2 * E_F)[0]
v_half_bias = v_inj * (1.5**1.5 - 0.5**1.5) / 2**1.5
assert abs(v_inj * 100 / 2.05e7 - 1) < 0.01


# ---- Right-moving stream of several subbands at any temperature ----
def stream(mu, levels, T):
    """Density and flux per level; level = (edge, valleys, mx, my)."""
    n_list, flux_list = [], []
    for edge, gv, mx, my in levels:
        x = mu - edge
        if T == 0:
            e1 = max(x, 0.0)
            e32 = e1**1.5
        else:
            t = kB * T
            eta = x / t
            e1 = t * np.logaddexp(0, eta)
            # substitution energy = s^2 removes the square-root edge
            top = np.sqrt(max(eta, 0) + 40)
            e32 = t**1.5 * 3 * quad(
                lambda s: s * s * expit(eta - s * s), 0, top, limit=200)[0]
        n_list.append(gv * np.sqrt(mx * my) * e1 / (2 * pi * hbar**2))
        flux_list.append(2 * gv * np.sqrt(2 * my) * e32
                         / (3 * pi**2 * hbar**2))
    return np.array(n_list), np.array(flux_list)


def solve_stream(levels, T):
    mu = brentq(lambda x: stream(x * q, levels, T)[0].sum() / density - 1,
                -1.0, 2.0, xtol=1e-13) * q
    n_list, flux_list = stream(mu, levels, T)
    return flux_list.sum() / density, n_list / density, mu


for mx, my in ((m_t, m_t), (m_l, m_t), (m_t, m_l)):
    x_mass, y_mass, mu_test = mx * m0, my * m0, 0.08 * q
    kx_max = np.sqrt(2 * x_mass * (mu_test + 25 * kT)) / hbar
    ky_max = np.sqrt(2 * y_mass * (mu_test + 25 * kT)) / hbar
    kx = (np.arange(700) + 0.5) * kx_max / 700
    ky = (np.arange(700) + 0.5) * ky_max / 700
    A, B = np.meshgrid(kx, ky, indexing="ij")
    occ = expit((mu_test - hbar**2 * (A**2 / x_mass + B**2 / y_mass) / 2) / kT)
    cell = 2 * (kx[1] - kx[0]) * (ky[1] - ky[0])   # both signs of ky
    n_sum = 2 * 2 / (4 * pi**2) * occ.sum() * cell
    f_sum = 2 * 2 / (4 * pi**2) * (occ * hbar * A / x_mass).sum() * cell
    n_form, f_form = stream(mu_test, [(0.0, 2, x_mass, y_mass)], T_use)
    assert abs(n_sum / n_form[0] - 1) < 1e-4
    assert abs(f_sum / f_form[0] - 1) < 1e-4

single = [(0.0, 2, mass, mass)]
v_warm, _, mu_warm = solve_stream(single, T_use)
drain_bias = 0.7
drain_share = (np.logaddexp(0, (mu_warm - drain_bias * q) / kT)
               / np.logaddexp(0, mu_warm / kT))

# ---- Subbands of the sheet between oxide barriers ----
film, thick_film, barrier, m_ox = 2.0, 5.0, 3.1, 0.5
eps_si, eps_ox = 11.7, 3.9
h2m = hbar**2 / m0 / q * 1e18   # eV nm^2
step, margin = 0.01, 1.0


def grid(width):
    z = (np.arange(int(round((width + 2 * margin) / step))) + 0.5) * step
    return z, (z > margin) & (z < margin + width)


def subbands(width, mz, extra=0.0):
    z, inside = grid(width)
    m_z = np.where(inside, mz, m_ox)
    link = h2m / (m_z[1:] + m_z[:-1]) / step**2
    left = np.r_[h2m / (2 * m_ox) / step**2, link]
    right = np.r_[link, h2m / (2 * m_ox) / step**2]
    diag = left + right + np.where(inside, 0.0, barrier) + extra
    return eigh_tridiagonal(diag, -link, select="i", select_range=(0, 3))


for mz in (m_l, m_t):
    def matching(k):
        kappa = np.sqrt(2 * m_ox * (barrier / h2m - k * k / (2 * mz)))
        return (k / mz * np.sin(k * film / 2)
                - kappa / m_ox * np.cos(k * film / 2))
    k_root = brentq(matching, 1e-6, pi / film - 1e-9)
    exact_level = h2m * k_root**2 / (2 * mz)
    assert abs(subbands(film, mz)[0][0] / exact_level - 1) < 3e-3  # grid error


def level_list(width, extra=0.0):
    low = subbands(width, m_l, extra)[0]
    other = subbands(width, m_t, extra)[0]
    levels = [((e - low[0]) * q, 2, mass, mass) for e in low]
    for e in other:
        levels.append(((e - low[0]) * q, 2, m_l * m0, mass))
        levels.append(((e - low[0]) * q, 2, mass, m_l * m0))
    return levels, low[1] - low[0], other[0] - low[0]


# Hartree potential of the sheet charge, symmetric double gate
z, inside = grid(film)
sheet_field = q * density / eps0 * 1e-9          # V/nm before screening
hartree = np.zeros_like(z)
for cycle in range(60):
    psi2 = subbands(film, m_l, hartree)[1][:, 0]**2
    enclosed = np.cumsum(psi2) - psi2 / 2
    slope = -sheet_field / np.where(inside, eps_si, eps_ox) * (enclosed - 0.5)
    new = cumulative_trapezoid(slope, z, initial=0)
    new -= new[len(z) // 2]
    change = np.abs(new - hartree).max()
    hartree = 0.4 * hartree + 0.6 * new
assert change < 1e-8
levels, gap_same, gap_other = level_list(film, hartree)
assert min(gap_same, gap_other) > E_F / q        # one subband at T = 0
assert abs(solve_stream(levels, 0)[0] / v_inj - 1) < 1e-9
v_all, shares, _ = solve_stream(levels, T_use)
upper_share = 1 - shares[0]
thick_levels, thick_same, thick_other = level_list(thick_film)
v_thick, thick_shares, _ = solve_stream(thick_levels, 0)
assert min(thick_same, thick_other) < E_F / q and v_thick < v_inj

# ---- Nonparabolic band: E (1 + alpha E) = in-plane + confinement energy ----
alpha = 0.5                                      # 1/eV
confinement = subbands(film, m_l)[0][0]          # eV, flat well


def band(k, gamma_z):
    gamma = hbar**2 * k**2 / (2 * mass) / q + gamma_z
    return (np.sqrt(1 + 4 * alpha * gamma) - 1) / (2 * alpha) * q


def nonparabolic_velocity(gamma_z):
    """The kx integral of the group velocity is an energy difference."""
    area = quad(lambda s: band(k_F, gamma_z) / q - band(s * k_F, gamma_z) / q,
                -1, 1)[0] * q * k_F
    return 2 * valleys / (4 * pi**2 * hbar) * area / density


def direct_velocity(gamma_z):
    d = 1e-4 * k_F
    def integrand(s):
        slope_k = (band(s * k_F + d, gamma_z) - band(s * k_F - d, gamma_z))
        return s * slope_k / (2 * d * hbar)
    # half-disc mean: angular integral of cos is 2, the area is pi/2
    return quad(integrand, 0, 1)[0] * 2 / (pi / 2)


for gamma_z in (0.0, confinement):
    assert abs(nonparabolic_velocity(gamma_z)
               / direct_velocity(gamma_z) - 1) < 1e-5
v_np, v_np_conf = nonparabolic_velocity(0.0), nonparabolic_velocity(confinement)

# ---- Backscattering near the barrier top ----
mobility, layer = 0.01, 5e-9                     # m^2/Vs, m
tau = mobility * mass / q
v_F_eq = hbar * np.sqrt(2 * pi * density / valleys) / mass
path = pi / 2 * v_F_eq * tau
angle = (np.arange(4000) + 0.5) * 2 * pi / 4000
path_avg = (2 * tau * np.mean((v_F_eq * np.cos(angle))**2)
            / np.mean(np.abs(v_F_eq * np.cos(angle))))
assert abs(path_avg / path - 1) < 1e-5
R = layer / (layer + path)
through, slices = 1.0, 20000
thin_R = layer / slices / path
for _ in range(slices):                          # add thin slices incoherently
    through = through * (1 - thin_R) / (1 - (1 - through) * thin_R)
assert abs((1 - through) / R - 1) < 1e-3
v_back = v_inj * (1 - R) / (1 + R)**1.5
disc = KX**2 + KY**2 < 4 * pi * density / (valleys * (1 + R))
n_back = 2 * valleys * disc.sum() * (1 + R) / box**2
f_back = (2 * valleys * (1 - R) * (hbar * KX[disc] / mass).sum() / box**2)
assert abs(n_back / density - 1) < 3e-3
assert abs(f_back / n_back / v_back - 1) < 3e-3

# ---- Tunnelling: parabolic top that falls by kT over the layer ----
omega = np.sqrt(2 * kT / mass) / layer
tunnel_scale = hbar * omega / (2 * pi)
below = 0.02 * q
turn = np.sqrt(2 * below / mass) / omega
action = 2 * turn * quad(lambda s: np.sqrt(max(
    2 * mass * (below - mass * omega**2 * (s * turn)**2 / 2), 0.0)) / hbar,
    -1, 1)[0]
assert abs(action / (below / tunnel_scale) - 1) < 1e-5

oxide_field = q * density / (2 * eps_ox * eps0)
current = q * density * v_inj


def show(label, value, unit, fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}")


cm = 100.0
show("in-plane mass", m_t, "m0")
show("valleys", valleys, "")
show("density n", density / 1e4, "cm^-2")
show("saturated k_F", k_F * 1e-9, "1/nm")
show("saturated v_F", v_F * cm, "cm/s")
show("ratio v_inj/v_F", v_inj / v_F, "")
show("E_F above barrier top", E_F / q, "eV")
show("saturation drain bias", E_F / q, "V")
show("v_inj, formula", v_inj * cm, "cm/s")
show("v_inj, counted box states", v_count * cm, "cm/s")
show("v at half the saturation bias", v_half_bias * cm, "cm/s")
show("v with wrong equilibrium radius", v_inj / np.sqrt(2) * cm, "cm/s")
show("least equilibrium source density, same sheet", 2 * density / 1e4, "cm^-2")
show("current per width", current * 1e-3, "mA/um")
show("film thickness", film, "nm")
show("oxide barrier (rough)", barrier, "eV")
show("oxide mass (rough)", m_ox, "m0")
show("longitudinal mass", m_l, "m0")
show("permittivity Si", eps_si, "eps0")
show("permittivity oxide", eps_ox, "eps0")
show("gap to 2nd subband, 2 nm", gap_same, "eV")
show("gap to other valleys, 2 nm", gap_other, "eV")
show("flat-well film thickness", thick_film, "nm")
show("gap to 2nd subband, 5 nm", thick_same, "eV")
show("gap to other valleys, 5 nm", thick_other, "eV")
show("upper-level share, 5 nm, 0 K", 100 * (1 - thick_shares[0]), "%", ".1f")
show("v, 5 nm, 0 K, all levels", v_thick * cm, "cm/s")
show("temperature of use", T_use, "K")
show("kT", kT / q, "eV")
show("v, 300 K, lowest subband only", v_warm * cm, "cm/s")
show("v, 300 K, 2 nm, all levels", v_all * cm, "cm/s")
show("upper-level share, 2 nm, 300 K", 100 * upper_share, "%", ".1f")
show("drain bias for back-injection", drain_bias, "V")
show("drain/source density ratio", drain_share, "", ".1e")
show("nonparabolicity (rough)", alpha, "1/eV")
show("confinement energy, flat 2 nm well", confinement, "eV")
show("v, nonparabolic in plane", v_np * cm, "cm/s")
show("v, nonparabolic + confinement", v_np_conf * cm, "cm/s")
show("mobility (rough)", mobility * 1e4, "cm2/Vs")
show("scattering time", tau * 1e15, "fs")
show("equilibrium v_F", v_F_eq * cm, "cm/s")
show("backscattering mean free path", path * 1e9, "nm")
show("critical layer (rough)", layer * 1e9, "nm")
show("reflected fraction R", R, "", ".3f")
show("v with uniform reflection R, 0 K", v_back * cm, "cm/s")
show("tunnelling energy scale", tunnel_scale / q * 1e3, "meV", ".2f")
show("tunnelling scale / E_F", tunnel_scale / E_F, "", ".3f")
show("oxide field, double gate", oxide_field * 1e-8, "MV/cm", ".2f")
print("verified")
```

Running it gives:

```
in-plane mass: 0.19 m0
valleys: 2 
density n: 1e+13 cm^-2
saturated k_F: 0.7927 1/nm
saturated v_F: 4.83e+07 cm/s
ratio v_inj/v_F: 0.4244 
E_F above barrier top: 0.126 eV
saturation drain bias: 0.126 V
v_inj, formula: 2.05e+07 cm/s
v_inj, counted box states: 2.05e+07 cm/s
v at half the saturation bias: 1.075e+07 cm/s
v with wrong equilibrium radius: 1.449e+07 cm/s
least equilibrium source density, same sheet: 2e+13 cm^-2
current per width: 3.284 mA/um
film thickness: 2 nm
oxide barrier (rough): 3.1 eV
oxide mass (rough): 0.5 m0
longitudinal mass: 0.916 m0
permittivity Si: 11.7 eps0
permittivity oxide: 3.9 eps0
gap to 2nd subband, 2 nm: 0.2485 eV
gap to other valleys, 2 nm: 0.1603 eV
flat-well film thickness: 5 nm
gap to 2nd subband, 5 nm: 0.04603 eV
gap to other valleys, 5 nm: 0.04308 eV
upper-level share, 5 nm, 0 K: 55.1 %
v, 5 nm, 0 K, all levels: 8.931e+06 cm/s
temperature of use: 300 K
kT: 0.02585 eV
v, 300 K, lowest subband only: 2.157e+07 cm/s
v, 300 K, 2 nm, all levels: 1.91e+07 cm/s
upper-level share, 2 nm, 300 K: 12.2 %
drain bias for back-injection: 0.7 V
drain/source density ratio: 4.6e-11 
nonparabolicity (rough): 0.5 1/eV
confinement energy, flat 2 nm well: 0.08695 eV
v, nonparabolic in plane: 1.913e+07 cm/s
v, nonparabolic + confinement: 1.782e+07 cm/s
mobility (rough): 100 cm2/Vs
scattering time: 10.8 fs
equilibrium v_F: 3.415e+07 cm/s
backscattering mean free path: 5.795 nm
critical layer (rough): 5 nm
reflected fraction R: 0.463 
v with uniform reflection R, 0 K: 6.217e+06 cm/s
tunnelling energy scale: 4.58 meV
tunnelling scale / E_F: 0.036 
oxide field, double gate: 2.32 MV/cm
verified
```
